**Empty-core form factor, G = 0 remainder and equilibrium density of sodium**

The program examines the form factor $v(q)=-4\pi Z\cos(qr_c)/(\Omega q^2)$, its remainder $2\pi Zr_c^2/\Omega$, and the minimum of the first-order energy per electron of bcc sodium. Here $Z$ is the valence, $r_c$ the core radius, $\Omega$ the volume per ion and $r_s$ the radius of the sphere per electron. It asserts that the form factor agrees with damped quadrature of its definition, and that the remainder agrees with both the small-$q$ limit and a core integral. A direct damped lattice sum is asserted to reproduce the lattice energy plus the remainder. Further assertions cover the kinetic and exchange coefficients, the smooth joining of the atomic wave function at $r_c$, and the agreement of the iterated formula for $r_s$ with direct minimization. A UMP2 ionization energy of 0.18696 hartree leads to $r_c=1.8888$ bohr and $r_s=4.2272$ bohr. With $r_c=0$ the minimum moves to 1.5935 bohr. The energy omits the response of the electron density to the lattice potential.

## Numerical check

```python
# Result under test (Hartree atomic units):
# The empty-core potential v(r) = 0 (r < rc), -Z/r (r > rc) has the form factor
#   v(q) = -4 pi Z cos(q rc) / (Omega q^2),
# its finite remainder at q -> 0 is 2 pi Z rc^2 / Omega, and for bcc sodium (Z = 1)
# the first-order energy per electron
#   E(rs) = A/rs^2 - B/rs + 3 rc^2/(2 rs^3) + ec(rs)
# has its minimum at the rs given by an iterated quadratic formula.
# rc: core radius, Omega: volume per ion, rs: radius of the sphere per electron,
# A: kinetic coefficient, B: exchange plus lattice (Madelung) coefficient,
# ec: correlation energy per electron of the uniform gas (Chachiyo form).
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import quad, dblquad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc
from pyscf import gto, scf, mp as perturbation
from pyscf.dft import libxc

pi = np.pi
bohr_in_angstrom = constants.physical_constants["Bohr radius"][0] * 1e10
hartree_in_ev = constants.physical_constants["Hartree energy in eV"][0]


# ---------- free sodium atom: ionization energy ----------
def atom_energies(charge, spin):
    atom = gto.M(atom="Na 0 0 0", basis="def2-qzvpp", charge=charge,
                 spin=spin, verbose=0)
    mean_field = scf.UHF(atom)
    mean_field.conv_tol = 1e-10
    mean_field.kernel()
    assert mean_field.converged
    correlated = perturbation.UMP2(mean_field)
    correlated.kernel()
    return mean_field.e_tot, correlated.e_tot


hf_atom, mp2_atom = atom_energies(0, 1)
hf_ion, mp2_ion = atom_energies(1, 0)
ionization_hf = hf_ion - hf_atom
ionization = mp2_ion - mp2_atom


# ---------- core radius from the lowest s level ----------
def lowest_s_level(rc, inner_points=200, total_points=5000):
    # the potential step lies midway between two grid points
    h = rc / (inner_points + 0.5)
    r = h * np.arange(1, total_points + 1)
    potential = np.where(r < rc, 0.0, -1.0 / r)
    diagonal = 1.0 / h**2 + potential
    off_diagonal = np.full(total_points - 1, -0.5 / h**2)
    return eigh_tridiagonal(diagonal, off_diagonal, eigvals_only=True,
                            select="i", select_range=(0, 0))[0]


rc = brentq(lambda x: lowest_s_level(x) + ionization, 1.2, 3.0, xtol=1e-7)

# independent check: analytic inner and outer solutions join smoothly at rc
kappa = np.sqrt(2 * ionization)


def outer_wave(r):
    return mp.whitw(1 / kappa, 0.5, 2 * kappa * r)


outer_slope = float(mp.diff(outer_wave, rc) / outer_wave(rc))
inner_slope = kappa / np.tanh(kappa * rc)
assert abs(outer_slope - inner_slope) < 1e-3  # finite-difference error of the level


# ---------- form factor and its remainder ----------
def form_factor(q, rc, omega, Z=1.0):
    return -4 * pi * Z * np.cos(q * rc) / (omega * q**2)


def damped_sine_integral(q, mu):
    return quad(lambda r: np.exp(-mu * r), rc, rc + 40 / mu,
                weight="sin", wvar=q, limit=1000)[0]


largest_form_factor_error = 0.0
for q in (0.7, 1.4, 2.8):
    f1, f2, f3 = [damped_sine_integral(q, mu) for mu in (0.02, 0.01, 0.005)]
    undamped = (f1 - 6 * f2 + 8 * f3) / 3  # extrapolation to zero damping
    from_definition = -4 * pi / q * undamped
    error = abs(from_definition - form_factor(q, rc, 1.0))
    largest_form_factor_error = max(largest_form_factor_error, error)
assert largest_form_factor_error < 2e-3  # left-over cubic term of the damping

small_q = 1e-3
limit_from_q = form_factor(small_q, rc, 1.0) + 4 * pi / small_q**2
core_integral = quad(lambda r: 4 * pi * r**2 / r, 0, rc)[0]
assert abs(limit_from_q - 2 * pi * rc**2) < 1e-4
assert abs(core_integral - 2 * pi * rc**2) < 1e-9

# ---------- uniform electron gas ----------
kf_rs = (9 * pi / 4) ** (1 / 3)
A = 0.3 * kf_rs**2
X = 3 * kf_rs / (4 * pi)
mean_kinetic = (quad(lambda k: 0.5 * k**4, 0, kf_rs)[0]
                / quad(lambda k: k**2, 0, kf_rs)[0])
assert abs(mean_kinetic - A) < 1e-9
pair_integral = 2 * dblquad(lambda y, x: x * y * np.log((x + y) / (x - y)),
                            0, 1, 0, lambda x: x)[0]
exchange_density = -kf_rs**4 * pair_integral / (2 * pi**3)
exchange_per_electron = exchange_density / (kf_rs**3 / (3 * pi**2))
assert abs(exchange_per_electron + X) < 1e-5

chachiyo_a = (np.log(2) - 1) / (2 * pi**2)
chachiyo_b = 20.4562557  # parameter of the published functional


def ec(rs):
    return chachiyo_a * np.log(1 + chachiyo_b / rs + chachiyo_b / rs**2)


def ec_slope(rs):
    b = chachiyo_b
    return -chachiyo_a * b * (rs + 2) / (rs * (rs**2 + b * rs + b))


assert abs((ec(4.001) - ec(3.999)) / 0.002 - ec_slope(4.0)) < 1e-8


def ec_perdew_wang(rs):
    density = np.array([3 / (4 * pi * rs**3)])
    return float(libxc.eval_xc(",lda_c_pw", density, spin=0)[0][0])


# ---------- bcc lattice energy by Ewald summation, cube edge 1 ----------
def bcc_points(n):
    m = np.arange(-n, n + 1)
    x, y, z = np.meshgrid(m, m, m, indexing="ij")
    corner = (x**2 + y**2 + z**2).ravel().astype(float)
    centre = ((x + .5)**2 + (y + .5)**2 + (z + .5)**2).ravel()
    distance = np.sqrt(np.concatenate([corner, centre]))
    return distance[distance > 0]


def ewald_bcc(eta):
    R = bcc_points(6)
    m = np.arange(-7, 8)
    h, k, l = np.meshgrid(m, m, m, indexing="ij")
    allowed = ((h + k + l) % 2 == 0) & (h**2 + k**2 + l**2 > 0)
    G2 = (2 * pi) ** 2 * (h**2 + k**2 + l**2)[allowed]
    return 0.5 * (np.sum(erfc(eta * R) / R)
                  + np.sum(8 * pi / G2 * np.exp(-G2 / (4 * eta**2)))
                  - 2 * eta / np.sqrt(pi) - 2 * pi / eta**2)


rs_per_edge = (3 / (8 * pi)) ** (1 / 3)
M = -ewald_bcc(2.5) * rs_per_edge
assert abs(M + ewald_bcc(2.0) * rs_per_edge) < 1e-9
B = X + M


# ---------- equilibrium ----------
def energy(rs, core, correlation=ec):
    return A / rs**2 - B / rs + 1.5 * core**2 / rs**3 + correlation(rs)


def quadratic_root(core, coefficient):
    return (A + np.sqrt(A**2 + 4.5 * coefficient * core**2)) / coefficient


def equilibrium_iterates(core, steps=12):
    values = [quadratic_root(core, B)]
    for _ in range(steps):
        rs = values[-1]
        values.append(quadratic_root(core, B + rs**2 * ec_slope(rs)))
    return values


def direct_minimum(core, correlation=ec):
    return minimize_scalar(lambda x: energy(x, core, correlation),
                           bounds=(0.5, 10), method="bounded",
                           options={"xatol": 1e-8}).x


iterates = equilibrium_iterates(rc)
rs_eq = iterates[-1]
assert abs(rs_eq - direct_minimum(rc)) < 1e-5
assert abs(iterates[0] - direct_minimum(rc, lambda x: 0.0)) < 1e-5
rs_point = equilibrium_iterates(0.0)[-1]
assert abs(rs_point - direct_minimum(0.0)) < 1e-5
rs_pw = direct_minimum(rc, ec_perdew_wang)
assert abs(rs_pw - rs_eq) < 0.05

# one sign change of the slope on a wide grid: the minimum is unique
grid = np.geomspace(0.05, 200, 4000)
downhill = np.diff(energy(grid, rc)) < 0
assert downhill[0] and not downhill[-1]
assert np.count_nonzero(downhill[1:] != downhill[:-1]) == 1

# ---------- cancellation of the diverging terms, direct lattice sum ----------
edge = rs_eq / rs_per_edge
omega = edge**3 / 2
distances = bcc_points(42)


def damped_terms(eps):
    # lengths in cube edges, two ions and two electrons per cube
    core = rc / edge
    far = np.sqrt(40 / eps)

    def shell(r):
        return 4 * pi * r * np.exp(-eps * r**2)

    inside = quad(shell, 0, core, epsabs=1e-12)[0]
    outside = quad(shell, core, far, epsabs=1e-10, epsrel=1e-12, limit=200)[0]
    ion_ion = 0.5 * np.sum(np.exp(-eps * distances**2) / distances)
    electron_electron = 0.5 * 2 * (inside + outside)
    electron_ion = -2 * outside
    return np.array([ion_ion, electron_electron, electron_ion]) / edge


terms_fine = damped_terms(0.02)
terms_coarse = damped_terms(0.04)
direct_electrostatic = 2 * terms_fine.sum() - terms_coarse.sum()
formula_electrostatic = -M / rs_eq + 1.5 * rc**2 / rs_eq**3
assert abs(direct_electrostatic - formula_electrostatic) < 1e-5

# ---------- output ----------
shortest_G = 2 * pi * np.sqrt(2) / edge
print(f"Na ionization energy, UHF difference: {ionization_hf:.5f} hartree")
print(f"Na ionization energy, UMP2 difference: {ionization:.5f} hartree")
print(f"core radius r_c: {rc:.4f} bohr")
print(f"log slope at r_c, inside: {inner_slope:.5f} 1/bohr")
print(f"log slope at r_c, outside: {outer_slope:.5f} 1/bohr")
print(f"largest error of Omega*v(q): {largest_form_factor_error:.1e} hartree bohr^3")
print(f"Omega*remainder, small-q limit: {limit_from_q:.5f} hartree bohr^3")
print(f"Omega*remainder, core integral: {core_integral:.5f} hartree bohr^3")
print(f"kinetic coefficient A: {A:.5f} hartree bohr^2")
print(f"exchange coefficient X: {X:.5f} hartree bohr")
print(f"bcc lattice coefficient M: {M:.6f} hartree bohr")
print(f"sum B = X + M: {B:.5f} hartree bohr")
print(f"core coefficient 3 r_c^2/2: {1.5 * rc**2:.5f} hartree bohr^3")
print(f"Chachiyo a: {chachiyo_a:.7f} hartree")
print(f"Chachiyo b: {chachiyo_b:.7f} (b/r_s with r_s in bohr)")
for number, value in enumerate(iterates[:5]):
    print(f"r_s, iterate {number} (0 = no correlation): {value:.5f} bohr")
print(f"slope of e_c at equilibrium: {ec_slope(rs_eq):.6f} hartree/bohr")
print(f"equilibrium r_s: {rs_eq:.4f} bohr")
print(f"equilibrium r_s: {rs_eq * bohr_in_angstrom:.4f} angstrom")
print(f"r_s by direct minimization: {direct_minimum(rc):.4f} bohr")
print(f"bcc cube edge: {edge:.4f} bohr")
print(f"bcc cube edge: {edge * bohr_in_angstrom:.4f} angstrom")
print(f"volume per ion Omega: {omega:.3f} bohr^3")
print(f"kinetic energy per electron: {A / rs_eq**2:.5f} hartree")
print(f"exchange energy per electron: {-X / rs_eq:.5f} hartree")
print(f"correlation energy per electron: {ec(rs_eq):.5f} hartree")
print(f"lattice energy per electron: {-M / rs_eq:.5f} hartree")
print(f"G=0 remainder per electron: {1.5 * rc**2 / rs_eq**3:.5f} hartree")
print(f"total energy per electron: {energy(rs_eq, rc):.5f} hartree")
print(f"total energy per electron: {energy(rs_eq, rc) * hartree_in_ev:.3f} eV")
print(f"damped ion-ion term (eps*edge^2=0.02): {terms_fine[0]:.5f} hartree")
print(f"damped electron-electron term: {terms_fine[1]:.5f} hartree")
print(f"damped electron-ion term: {terms_fine[2]:.5f} hartree")
print(f"electrostatic sum, damping removed: {direct_electrostatic:.6f} hartree")
print(f"electrostatic sum, formula: {formula_electrostatic:.6f} hartree")
print(f"first zero of v(q): {pi / (2 * rc):.4f} 1/bohr")
print(f"shortest reciprocal vector: {shortest_G:.4f} 1/bohr")
print(f"v at that vector: {form_factor(shortest_G, rc, omega):.5f} hartree")
print(f"bare Coulomb value there: {-4 * pi / (omega * shortest_G**2):.5f} hartree")
print(f"r_s for r_c = 0: {rs_point:.4f} bohr")
print(f"r_s for r_c lowered by 0.1 bohr: {equilibrium_iterates(rc - 0.1)[-1]:.4f} bohr")
print(f"r_s for r_c raised by 0.1 bohr: {equilibrium_iterates(rc + 0.1)[-1]:.4f} bohr")
print(f"r_s with Perdew-Wang correlation: {rs_pw:.4f} bohr")
print("checks complete")
```

It prints:

```
Na ionization energy, UHF difference: 0.18199 hartree
Na ionization energy, UMP2 difference: 0.18696 hartree
core radius r_c: 1.8888 bohr
log slope at r_c, inside: 0.74627 1/bohr
log slope at r_c, outside: 0.74626 1/bohr
largest error of Omega*v(q): 1.2e-05 hartree bohr^3
Omega*remainder, small-q limit: 22.41530 hartree bohr^3
Omega*remainder, core integral: 22.41530 hartree bohr^3
kinetic coefficient A: 1.10495 hartree bohr^2
exchange coefficient X: 0.45817 hartree bohr
bcc lattice coefficient M: 0.895929 hartree bohr
sum B = X + M: 1.35409 hartree bohr
core coefficient 3 r_c^2/2: 5.35126 hartree bohr^3
Chachiyo a: -0.0155453 hartree
Chachiyo b: 20.4562557 (b/r_s with r_s in bohr)
r_s, iterate 0 (0 = no correlation): 4.35459 bohr
r_s, iterate 1 (0 = no correlation): 4.22467 bohr
r_s, iterate 2 (0 = no correlation): 4.22728 bohr
r_s, iterate 3 (0 = no correlation): 4.22723 bohr
r_s, iterate 4 (0 = no correlation): 4.22723 bohr
slope of e_c at equilibrium: 0.003754 hartree/bohr
equilibrium r_s: 4.2272 bohr
equilibrium r_s: 2.2370 angstrom
r_s by direct minimization: 4.2272 bohr
bcc cube edge: 8.5854 bohr
bcc cube edge: 4.5432 angstrom
volume per ion Omega: 316.414 bohr^3
kinetic energy per electron: 0.06183 hartree
exchange energy per electron: -0.10838 hartree
correlation energy per electron: -0.03021 hartree
lattice energy per electron: -0.21194 hartree
G=0 remainder per electron: 0.07084 hartree
total energy per electron: -0.21786 hartree
total energy per electron: -5.928 eV
damped ion-ion term (eps*edge^2=0.02): 36.38046 hartree
damped electron-electron term: 36.59216 hartree
damped electron-ion term: -73.11352 hartree
electrostatic sum, damping removed: -0.141101 hartree
electrostatic sum, formula: -0.141101 hartree
first zero of v(q): 0.8316 1/bohr
shortest reciprocal vector: 1.0350 1/bohr
v at that vector: 0.01389 hartree
bare Coulomb value there: -0.03708 hartree
r_s for r_c = 0: 1.5935 bohr
r_s for r_c lowered by 0.1 bohr: 4.0575 bohr
r_s for r_c raised by 0.1 bohr: 4.3973 bohr
r_s with Perdew-Wang correlation: 4.2214 bohr
checks complete
```
